# Charge-Dependent Migration Barriers and the Motion of a Defect Level: a numerical check

```python
"""
Result under test: for a defect whose neutral and singly positive states share
their minimum M and migration saddle S,
    barrier(neutral) - barrier(positive) = level(S) - level(M),
where level is the (+/0) transition level above the host valence-band maximum.

Model: an interstitial atom at path coordinate x passes a periodic host row.
M is the hollow site x = 0; S is beside a host atom, x = PERIOD/2.
The defect orbital (index 0) has on-site repulsion and couples to four host
orbitals on a ring. Neutral: 9 electrons. Positive: 8 electrons.
y is the outward breathing displacement of the host row, which weakens the
coupling. The pair repulsion is kept independent of y.
Shared geometries: y = 0. Unshared geometries: y relaxed for each charge.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

PERIOD, HEIGHT = 0.38, 0.25
N_HOST = 4
RING = N_HOST * PERIOD
HOST_ENERGY, HOST_HOP = -1.0, -0.5
DEFECT_ENERGY, REPULSION_U = 0.3, 1.0
COUPLING, COUPLING_RANGE = 0.5, 0.10
PAIR_REPULSION, PAIR_RANGE = 1.0, 0.03
SPRING = 1000.0
GAP = 1.1
MASS_U = 28.0
TEMPERATURE = 300.0
KB = const.k / const.e
KT = KB * TEMPERATURE
X_MIN, X_SADDLE = 0.0, PERIOD / 2
HOST_X = (np.arange(N_HOST) + 0.5) * PERIOD
N_ORB = N_HOST + 1

# Fermion operators for one spin species, with the usual sign strings.
def annihilator(p):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    out = np.eye(1)
    for k in range(N_ORB):
        factor = sign if k < p else lower if k == p else np.eye(2)
        out = np.kron(out, factor)
    return out

C = [annihilator(p) for p in range(N_ORB)]
PAIR = np.array([[cp.T @ cq for cq in C] for cp in C])
COUNT = np.rint(sum(np.diag(PAIR[p, p]) for p in range(N_ORB))).astype(int)
STATES = [np.flatnonzero(COUNT == n) for n in range(N_ORB + 1)]
DEFECT_OCC = np.diag(PAIR[0, 0])

def sector_matrix(h, u, n_up, n_down):
    fock = np.einsum('pq,pqij->ij', h, PAIR)
    iu, idn = STATES[n_up], STATES[n_down]
    up, down = fock[np.ix_(iu, iu)], fock[np.ix_(idn, idn)]
    return (np.kron(up, np.eye(len(idn))) + np.kron(np.eye(len(iu)), down)
            + u * np.diag(np.kron(DEFECT_OCC[iu], DEFECT_OCC[idn])))

def distances(x):
    angle = np.pi * (x - HOST_X) / RING
    chord = RING / np.pi * np.sin(angle)
    r = np.sqrt(HEIGHT**2 + chord**2)
    return r, chord * np.cos(angle) / r

def one_electron(x, y):
    r, slope = distances(x)
    t = COUPLING * np.exp(-(r - HEIGHT + y) / COUPLING_RANGE)
    h = np.zeros((N_ORB, N_ORB))
    dhx, dhy = h.copy(), h.copy()
    h[0, 0] = DEFECT_ENERGY
    for j in range(N_HOST):
        h[j + 1, j + 1] = HOST_ENERGY
        k = (j + 1) % N_HOST
        h[j + 1, k + 1] = h[k + 1, j + 1] = HOST_HOP
    h[0, 1:] = h[1:, 0] = t
    dhx[0, 1:] = dhx[1:, 0] = -t * slope / COUPLING_RANGE
    dhy[0, 1:] = dhy[1:, 0] = -t / COUPLING_RANGE
    return h, dhx, dhy

def energy_and_slopes(charge, x, y=0.0):
    """Total energy and its Hellmann-Feynman derivatives in x and y."""
    n_up, n_down = (5, 4) if charge == 0 else (4, 4)
    h, dhx, dhy = one_electron(x, y)
    values, vectors = np.linalg.eigh(
        sector_matrix(h, REPULSION_U, n_up, n_down))
    v = vectors[:, 0]
    r, slope = distances(x)
    pair = PAIR_REPULSION * np.exp(-(r - HEIGHT) / PAIR_RANGE)
    energy = values[0] + pair.sum() + 0.5 * SPRING * y**2
    dx = (v @ sector_matrix(dhx, 0.0, n_up, n_down) @ v
          - np.sum(pair * slope) / PAIR_RANGE)
    dy = v @ sector_matrix(dhy, 0.0, n_up, n_down) @ v + SPRING * y
    return energy, dx, dy

VBM = np.linalg.eigvalsh(one_electron(0.0, 0.0)[0][1:, 1:])[-1]

def half_occupancy_level(x, y=0.0):
    """Fermi energy above VBM with mean electron number 8.5, all states."""
    h = one_electron(x, y)[0]
    energies, numbers = [], []
    for n_up in range(N_ORB + 1):
        for n_down in range(N_ORB + 1):
            e = np.linalg.eigvalsh(
                sector_matrix(h, REPULSION_U, n_up, n_down))
            energies.extend(e)
            numbers.extend([n_up + n_down] * len(e))
    energies, numbers = np.array(energies), np.array(numbers)
    def excess(fermi):
        g = energies - numbers * (VBM + fermi)
        w = np.exp(-(g - g.min()) / KT)
        return np.sum(w * numbers) / np.sum(w) - 8.5
    return brentq(excess, 0.05, 1.2, xtol=1e-13)

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)

def integrate(function, low, high):
    points = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    return 0.5 * (high - low) * sum(
        w * function(p) for w, p in zip(WEIGHTS, points))

def energy_difference_level(x, y=0.0):
    return (energy_and_slopes(0, x, y)[0]
            - energy_and_slopes(1, x, y)[0] - VBM)

# Shared geometries: M and S are the only ends of a steadily rising path.
grid = np.linspace(X_MIN, X_SADDLE, 41)
for q in (0, 1):
    profile = [energy_and_slopes(q, x)[0] for x in grid]
    assert np.all(np.diff(profile) > 0)
    for x in (X_MIN, X_SADDLE):
        assert abs(energy_and_slopes(q, x)[1]) < 1e-8

# Barriers from mechanical work; levels from thermal occupancy.
barrier = {q: integrate(lambda x: energy_and_slopes(q, x)[1],
                        X_MIN, X_SADDLE) for q in (0, 1)}
half_m, half_s = half_occupancy_level(X_MIN), half_occupancy_level(X_SADDLE)
rise = half_s - half_m
assert abs(barrier[0] - barrier[1] - rise) < 1e-5
assert abs(rise) > 0.05

# Spin degeneracy shifts half occupancy by kT ln 2 at both geometries.
spin_shift = KT * np.log(2)
level_m = energy_difference_level(X_MIN)
level_s = energy_difference_level(X_SADDLE)
assert abs(half_m + spin_shift - level_m) < 1e-5
assert abs(half_s + spin_shift - level_s) < 1e-5
assert 0 < level_m < GAP and 0 < level_s < GAP

# Along x the level is stationary at M and S, but not between them.
def level_slope(x, step=1e-4):
    return (energy_difference_level(x + step)
            - energy_difference_level(x - step)) / (2 * step)
slope_mid = level_slope(PERIOD / 4)
assert abs(level_slope(X_MIN)) < 1e-6
assert abs(level_slope(X_SADDLE)) < 1e-6
assert abs(slope_mid) > 0.1

# Unshared geometries: each charge chooses its own breathing displacement.
def relaxed_y(q, x):
    return brentq(lambda y: energy_and_slopes(q, x, y)[2],
                  -0.05, 0.05, xtol=1e-14)
for q in (0, 1):
    relaxed_profile = [energy_and_slopes(q, x, relaxed_y(q, x))[0]
                       for x in np.linspace(X_MIN, X_SADDLE, 17)]
    assert np.all(np.diff(relaxed_profile) > 0)
y_relaxed = {(q, x): relaxed_y(q, x)
             for q in (0, 1) for x in (X_MIN, X_SADDLE)}
relaxed_barrier = {
    q: energy_and_slopes(q, X_SADDLE, y_relaxed[q, X_SADDLE])[0]
    - energy_and_slopes(q, X_MIN, y_relaxed[q, X_MIN])[0] for q in (0, 1)}
relaxation = {
    x: integrate(lambda y: energy_and_slopes(1, x, y)[2],
                 y_relaxed[1, x], y_relaxed[0, x])
    for x in (X_MIN, X_SADDLE)}
vertical = {x: half_occupancy_level(x, y_relaxed[0, x]) + spin_shift
            for x in (X_MIN, X_SADDLE)}
vertical_rise = vertical[X_SADDLE] - vertical[X_MIN]
relaxed_difference = relaxed_barrier[0] - relaxed_barrier[1]
correction = relaxation[X_SADDLE] - relaxation[X_MIN]
assert min(relaxation.values()) > 0
assert abs(relaxed_difference - vertical_rise - correction) < 1e-5
assert abs(relaxed_difference - vertical_rise) > 0.003

# Rates and effects outside the static, fixed-charge barrier picture.
def curvature(q, x, step=1e-4):
    return (energy_and_slopes(q, x + step)[1]
            - energy_and_slopes(q, x - step)[1]) / (2 * step)
mass = MASS_U * const.atomic_mass
def angular_frequency(curv):
    return np.sqrt(abs(curv) * const.e / 1e-18 / mass)
frequency, rate, one_hz, wigner = {}, {}, {}, {}
for q in (0, 1):
    assert curvature(q, X_MIN) > 0 > curvature(q, X_SADDLE)
    frequency[q] = angular_frequency(curvature(q, X_MIN)) / (2 * np.pi)
    rate[q] = frequency[q] * np.exp(-barrier[q] / KT)
    one_hz[q] = barrier[q] / (KB * np.log(frequency[q]))
    omega_s = angular_frequency(curvature(q, X_SADDLE))
    wigner[q] = (const.hbar * omega_s / (const.k * TEMPERATURE))**2 / 24
CAPTURE_AREA_CM2, SPEED_CM_S, CARRIERS_CM3 = 1e-15, 1e7, 1e16
capture_time = 1 / (CAPTURE_AREA_CM2 * SPEED_CM_S * CARRIERS_CM3)

print(f"period {PERIOD} nm, row distance {HEIGHT} nm, gap {GAP} eV")
print(f"host orbital {HOST_ENERGY} eV, host hopping {HOST_HOP} eV")
print(f"defect orbital {DEFECT_ENERGY} eV, on-site U {REPULSION_U} eV")
print(f"coupling {COUPLING} eV, coupling range {COUPLING_RANGE} nm")
print(f"pair repulsion {PAIR_REPULSION} eV, range {PAIR_RANGE} nm")
print(f"breathing spring {SPRING:.0f} eV/nm^2, mass {MASS_U:.0f} u")
print(f"temperature {TEMPERATURE:.0f} K, kT {KT:.5f} eV")
print(f"host valence-band maximum on model scale {VBM:.4f} eV")
print("SHARED GEOMETRIES; energies from positive minimum, E_F at VBM")
base = energy_and_slopes(1, X_MIN)[0]
for x in np.linspace(X_MIN, X_SADDLE, 5):
    plus = energy_and_slopes(1, x)[0] - base
    neutral = energy_and_slopes(0, x)[0] - base - VBM
    print(f"x {x:.4f} nm: positive {plus:.4f}, neutral {neutral:.4f}, "
          f"level {neutral - plus:.4f} eV")
print(f"neutral barrier from work {barrier[0]:.4f} eV")
print(f"positive barrier from work {barrier[1]:.4f} eV")
print(f"barrier difference {barrier[0] - barrier[1]:.4f} eV")
print(f"half-occupancy Fermi energy at minimum {half_m:.4f} eV")
print(f"half-occupancy Fermi energy at saddle {half_s:.4f} eV")
print(f"level rise from occupancy {rise:.4f} eV")
print(f"mismatch of the two roads {barrier[0]-barrier[1]-rise:.1e} eV")
print(f"spin shift kT ln 2 {spin_shift:.4f} eV")
print(f"level slope at quarter period {slope_mid:.3f} eV/nm")
print("UNSHARED GEOMETRIES")
for q, name in ((0, "neutral"), (1, "positive")):
    print(f"{name} breathing: minimum {y_relaxed[q, X_MIN]:.5f} nm, "
          f"saddle {y_relaxed[q, X_SADDLE]:.5f} nm")
    print(f"{name} relaxed barrier {relaxed_barrier[q]:.4f} eV")
print(f"relaxed barrier difference {relaxed_difference:.4f} eV")
print(f"vertical level at neutral minimum {vertical[X_MIN]:.4f} eV")
print(f"vertical level at neutral saddle {vertical[X_SADDLE]:.4f} eV")
print(f"vertical level rise {vertical_rise:.4f} eV")
print(f"positive relaxation energy at minimum {relaxation[X_MIN]:.5f} eV")
print(f"positive relaxation energy at saddle {relaxation[X_SADDLE]:.5f} eV")
print(f"relaxation correction {correction:.4f} eV")
print(f"rate-ratio error factor if omitted {np.exp(abs(correction)/KT):.2f}")
print("RATES AND NEGLECTED EFFECTS, shared geometries")
for q, name in ((0, "neutral"), (1, "positive")):
    print(f"{name} attempt frequency {frequency[q]/1e12:.3f} THz")
    print(f"{name} hop rate per direction {rate[q]:.3e} 1/s")
    print(f"{name} temperature for 1 hop/s per direction {one_hz[q]:.1f} K")
    print(f"{name} leading tunnelling correction {100*wigner[q]:.2f} %")
print(f"neutral/positive prefactor ratio {frequency[0]/frequency[1]:.3f}")
print(f"neutral/positive hop-rate ratio {rate[0]/rate[1]:.3e}")
print(f"capture inputs: {CAPTURE_AREA_CM2:.0e} cm2, {SPEED_CM_S:.0e} cm/s, "
      f"{CARRIERS_CM3:.0e} cm^-3")
print(f"carrier capture time {capture_time:.1e} s")
print(f"neutral vibration period, crossing scale {1/frequency[0]:.2e} s")
print(f"positive vibration period, crossing scale {1/frequency[1]:.2e} s")
print("done: every assertion held")
```

Output:

```
period 0.38 nm, row distance 0.25 nm, gap 1.1 eV
host orbital -1.0 eV, host hopping -0.5 eV
defect orbital 0.3 eV, on-site U 1.0 eV
coupling 0.5 eV, coupling range 0.1 nm
pair repulsion 1.0 eV, range 0.03 nm
breathing spring 1000 eV/nm^2, mass 28 u
temperature 300 K, kT 0.02585 eV
host valence-band maximum on model scale 0.0000 eV
SHARED GEOMETRIES; energies from positive minimum, E_F at VBM
x 0.0000 nm: positive 0.0000, neutral 0.4065, level 0.4065 eV
x 0.0475 nm: positive 0.0541, neutral 0.4846, level 0.4306 eV
x 0.0950 nm: positive 0.2194, neutral 0.7038, level 0.4844 eV
x 0.1425 nm: positive 0.4370, neutral 0.9715, level 0.5345 eV
x 0.1900 nm: positive 0.5438, neutral 1.0984, level 0.5546 eV
neutral barrier from work 0.6919 eV
positive barrier from work 0.5438 eV
barrier difference 0.1481 eV
half-occupancy Fermi energy at minimum 0.3885 eV
half-occupancy Fermi energy at saddle 0.5367 eV
level rise from occupancy 0.1481 eV
mismatch of the two roads 6.1e-08 eV
spin shift kT ln 2 0.0179 eV
level slope at quarter period 1.207 eV/nm
UNSHARED GEOMETRIES
neutral breathing: minimum -0.00104 nm, saddle -0.00208 nm
neutral relaxed barrier 0.6904 eV
positive breathing: minimum -0.00318 nm, saddle -0.00654 nm
positive relaxed barrier 0.5292 eV
relaxed barrier difference 0.1611 eV
vertical level at neutral minimum 0.4085 eV
vertical level at neutral saddle 0.5629 eV
vertical level rise 0.1543 eV
positive relaxation energy at minimum 0.00217 eV
positive relaxation energy at saddle 0.00900 eV
relaxation correction 0.0068 eV
rate-ratio error factor if omitted 1.30
RATES AND NEGLECTED EFFECTS, shared geometries
neutral attempt frequency 2.467 THz
neutral hop rate per direction 5.863e+00 1/s
neutral temperature for 1 hop/s per direction 281.4 K
neutral leading tunnelling correction 1.15 %
positive attempt frequency 2.016 THz
positive hop rate per direction 1.474e+03 1/s
positive temperature for 1 hop/s per direction 222.7 K
positive leading tunnelling correction 0.97 %
neutral/positive prefactor ratio 1.224
neutral/positive hop-rate ratio 3.977e-03
capture inputs: 1e-15 cm2, 1e+07 cm/s, 1e+16 cm^-3
carrier capture time 1.0e-08 s
neutral vibration period, crossing scale 4.05e-13 s
positive vibration period, crossing scale 4.96e-13 s
done: every assertion held
```
